# Thermal Expansion from a Quasi-Harmonic Free Energy with One Grüneisen Parameter: a program that tests the result

```python
"""Result under test: for a quasi-harmonic solid whose modes share one Gruneisen
parameter gamma = -dln(omega)/dln(V), the volumetric thermal expansion is
    alpha_V = gamma * C_V / (V * B_T).
V: volume per atom, C_V: heat capacity per atom at constant volume,
B_T: isothermal bulk modulus of the full free energy F(V,T), P: pressure.
Internal units: eV, nm^3, K. Example: diamond-like carbon, rough typical values.
"""
import numpy as np
from scipy import constants, integrate, optimize

K_B = constants.k / constants.e                 # eV/K
GPA = 1e9 * 1e-27 / constants.e                 # eV/nm^3 in one GPa
V0, B0_GPA, B_PRIME = 0.0056, 450.0, 4.0        # static lattice
THETA0, GAMMA0 = 2000.0, 1.0                    # Debye temperature at V0, gamma at V0
BOND_ENERGY, GAP = 3.7, 5.5                     # eV, rough values for diamond
B0 = B0_GPA * GPA

# Debye spectrum as a weighted set of modes; x = omega/omega_max, three modes per atom
nodes, node_weights = np.polynomial.legendre.leggauss(80)
x_mode = (nodes + 1) / 2
mode_weight = 9 * x_mode**2 * node_weights / 2


def slope(f, x, h):
    return (8 * (f(x + h) - f(x - h)) - (f(x + 2*h) - f(x - 2*h))) / (12 * h)


def curvature(f, x, h):
    return (16 * (f(x + h) + f(x - h)) - f(x + 2*h) - f(x - 2*h)
            - 30 * f(x)) / (12 * h**2)


def frequency_factor(V, gamma, q):
    """omega(V)/omega(V0) when the local parameter is gamma*(V/V0)**q."""
    if q == 0:
        return (V / V0) ** (-gamma)
    return np.exp(gamma / q * (1 - (V / V0) ** q))


def static_energy(V):
    return B0 * V / B_PRIME * ((V0 / V) ** B_PRIME / (B_PRIME - 1) + 1)


def vib_free_energy(V, T, gamma=GAMMA0, q=0):
    quantum = K_B * THETA0 * x_mode * frequency_factor(V, gamma, q)
    return np.sum(mode_weight * (quantum / 2
                                 + K_B * T * np.log(-np.expm1(-quantum / (K_B * T)))))


def free_energy(V, T, gamma=GAMMA0, q=0):
    return static_energy(V) + vib_free_energy(V, T, gamma, q)


DV = 0.005 * V0


def pressure(V, T, gamma=GAMMA0, q=0):
    return -slope(lambda v: free_energy(v, T, gamma, q), V, DV)


def volume(T, P=0.0, gamma=GAMMA0, q=0):
    return optimize.brentq(lambda v: pressure(v, T, gamma, q) - P,
                           0.93 * V0, 1.08 * V0, xtol=1e-17, rtol=1e-14)


def direct_expansion(T, P=0.0, gamma=GAMMA0, q=0):
    return slope(lambda t: volume(t, P, gamma, q), T, 0.01 * T) / volume(T, P, gamma, q)


def bulk_modulus(V, T, gamma=GAMMA0, q=0):
    return V * curvature(lambda v: free_energy(v, T, gamma, q), V, DV)


def debye_heat_capacity(T, theta):
    integral = integrate.quad(lambda y: y**4 / (4 * np.sinh(y / 2)**2),
                              0, theta / T, epsabs=0, epsrel=1e-11)[0]
    return 9 * K_B * (T / theta)**3 * integral


def debye_energy(T, theta):
    integral = integrate.quad(lambda y: y**3 / np.expm1(y),
                              0, theta / T, epsabs=0, epsrel=1e-11)[0]
    return 9 / 8 * K_B * theta + 9 * K_B * T * (T / theta)**3 * integral


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# Main test: minimised free energy against the formula, also under pressure
# and with a parameter that depends on volume
worst = 0.0
for T, P_gpa, q in [(100, 0, 0), (300, 0, 0), (1000, 0, 0), (300, 10, 0), (600, 10, 1)]:
    V = volume(T, P_gpa * GPA, GAMMA0, q)
    gamma_here = GAMMA0 * (V / V0) ** q
    theta = THETA0 * frequency_factor(V, GAMMA0, q)
    C_V = debye_heat_capacity(T, theta)
    vib_pressure = -slope(lambda v: vib_free_energy(v, T, GAMMA0, q), V, DV)
    assert close(vib_pressure, gamma_here * debye_energy(T, theta) / V, 1e-5)
    thermal_slope = slope(lambda t: pressure(V, t, GAMMA0, q), T, 0.01 * T)
    assert close(thermal_slope, gamma_here * C_V / V, 1e-5)
    B_T = bulk_modulus(V, T, GAMMA0, q)
    direct = direct_expansion(T, P_gpa * GPA, GAMMA0, q)
    assert close(direct, thermal_slope / B_T, 1e-5)
    formula = gamma_here * C_V / (V * B_T)
    assert close(direct, formula, 1e-5)
    worst = max(worst, abs(direct / formula - 1))

print("Inputs (diamond-like carbon, rough typical values)")
print(f"static volume per atom = {V0:.4f} nm^3")
print(f"static bulk modulus = {B0_GPA:.0f} GPa, pressure derivative = {B_PRIME:.0f}")
print(f"Debye temperature at static volume = {THETA0:.0f} K, gamma = {GAMMA0:.1f}")
print(f"largest relative gap, direct vs formula, 5 cases = {worst:.1e}")

# Worked example and rough illustrations of neglected effects
spread_gammas = GAMMA0 + 0.8 * (x_mode - 0.75)
plain_mean = np.sum(mode_weight * spread_gammas) / np.sum(mode_weight)
assert close(plain_mean, GAMMA0, 1e-10)


def total_energy(T):
    V = volume(T)
    return static_energy(V) + debye_energy(T, THETA0 * frequency_factor(V, GAMMA0, 0))


def fixed_cage_heat_capacity_change(t):
    """Classical atom between two fixed Morse bonds; t = kT/bond energy."""
    u = np.linspace(-2, 2, 40001)
    W = (1 - np.exp(-u))**2 + (1 - np.exp(u))**2
    p = np.exp(-W / t)
    p /= p.sum()
    variance = np.sum(p * W**2) - np.sum(p * W)**2
    return 0.5 + variance / t**2 - 1.0


for T in (300.0, 1000.0):
    V = volume(T)
    theta = THETA0 * frequency_factor(V, GAMMA0, 0)
    C_V = debye_heat_capacity(T, theta)
    B_T = bulk_modulus(V, T)
    B_static = V * curvature(static_energy, V, DV)
    formula = GAMMA0 * C_V / (V * B_T)
    direct = direct_expansion(T)
    assert abs(GAMMA0 * C_V / (V * B_static) / direct - 1) > 0.005
    C_P = slope(total_energy, T, 0.01 * T)
    assert close(C_P / C_V - 1, formula * GAMMA0 * T, 0.01)

    # unequal mode parameters: only the heat-capacity-weighted mean works
    V_s = volume(T, 0.0, spread_gammas)
    y = THETA0 * x_mode * frequency_factor(V_s, spread_gammas, 0) / T
    mode_C = mode_weight * K_B * (y / 2 / np.sinh(y / 2))**2
    weighted = np.sum(mode_C * spread_gammas) / np.sum(mode_C)
    direct_s = direct_expansion(T, 0.0, spread_gammas)
    scale = np.sum(mode_C) / (V_s * bulk_modulus(V_s, T, spread_gammas))
    assert close(direct_s, weighted * scale, 1e-5)
    if T == 300.0:
        assert abs(plain_mean * scale / direct_s - 1) > 0.02

    print(f"--- T = {T:.0f} K, zero pressure")
    print(f"volume per atom = {V:.6f} nm^3")
    print(f"cubic lattice constant (8 atoms) = {(8 * V)**(1/3):.5f} nm")
    print(f"Debye temperature at this volume = {theta:.1f} K")
    print(f"C_V per atom = {C_V / K_B:.4f} k")
    print(f"C_V per volume = {C_V / V * constants.e * 1e27 / 1e6:.4f} MJ/(m^3 K)")
    print(f"B_T = {B_T / GPA:.2f} GPa; without vibrations = {B_static / GPA:.2f} GPa")
    print(f"alpha_V from formula = {formula * 1e6:.4f} 1e-6/K")
    print(f"alpha_V from minimised F = {direct * 1e6:.4f} 1e-6/K")
    print(f"linear expansion alpha_V/3 = {formula / 3 * 1e6:.4f} 1e-6/K")
    print(f"C_P/C_V - 1 = {100 * (C_P / C_V - 1):.3f} %")
    print(f"spread gammas: weighted gamma = {weighted:.4f}")
    print(f"spread gammas: change of alpha_V = {100 * (direct_s / direct - 1):.2f} %")
    shift = debye_heat_capacity(T, 1.05 * theta) / C_V - 1
    print(f"Debye temperature +5 %: change of C_V = {100 * shift:.2f} %")
    cage = fixed_cage_heat_capacity_change(K_B * T / BOND_ENERGY)
    print(f"one classical atom between fixed Morse bonds: C_V change = {100 * cage:.2f} %")
    print(f"electron factor exp(-gap/2kT) = {np.exp(-GAP / (2 * K_B * T)):.1e}")

print("--- Rough inputs for neglected effects")
print(f"Morse bond energy = {BOND_ENERGY:.1f} eV, band gap = {GAP:.1f} eV")
print(f"spread gammas: from {GAMMA0 - 0.6:.1f} to {GAMMA0 + 0.2:.1f}, "
      f"plain mean = {plain_mean:.2f}")

# Chain of atoms with Morse bonds: unit of energy = bond depth D,
# unit of length = Morse decay length, bond length at rest = 3
REST, ATOMS = 3.0, 8


def morse(r):
    return (1 - np.exp(-(r - REST)))**2


def ring_frequencies(spacing, second_neighbours):
    """Normal modes from a finite-difference Hessian of the ring's energy."""
    def energy(u):
        e = np.sum(morse(spacing + np.roll(u, -1) - u))
        if second_neighbours:
            e += np.sum(morse(2 * spacing + np.roll(u, -2) - u))
        return e
    h, unit = 1e-3, np.eye(ATOMS)
    hessian = np.array([[(energy(h*(a + b)) - energy(h*(a - b)) - energy(h*(b - a))
                          + energy(-h*(a + b))) / (4 * h**2) for a in unit] for b in unit])
    return np.sqrt(np.linalg.eigvalsh(hessian)[1:])   # drop uniform translation


def ring_gammas(second_neighbours):
    d = 0.005
    upper = ring_frequencies(REST + d, second_neighbours)
    lower = ring_frequencies(REST - d, second_neighbours)
    return -REST * np.log(upper / lower) / (2 * d)


near, far = ring_gammas(False), ring_gammas(True)
assert np.ptp(near) < 1e-3 and np.ptp(far) > 0.1
stiffness = REST * curvature(morse, REST, 0.01)       # one-dimensional modulus
chain_formula = near.mean() * (1 / REST) / stiffness  # heat capacity k per atom


def exact_chain_expansion(t):
    """Slope of the classical zero-force mean bond length, over the rest length; t = kT/D."""
    s = np.linspace(-1, 1.5, 100001)

    def mean_length(temp):
        p = np.exp(-morse(REST + s) / temp)
        return REST + np.sum(p * s) / np.sum(p)
    return slope(mean_length, t, 0.02 * t) / REST


gaps = [exact_chain_expansion(t) / chain_formula - 1 for t in (0.001, 0.002)]
assert abs(gaps[0]) < 0.01 and 1.8 < gaps[1] / gaps[0] < 2.2   # gap vanishes with T
print("--- Morse chain, rest bond length = 3 decay lengths")
print(f"nearest neighbours: gamma = {near.mean():.3f}, spread = {np.ptp(near):.1e}")
print(f"with second neighbours: gamma from {far.min():.3f} to {far.max():.3f}")
print(f"length expansion from formula = {chain_formula:.4f} k/D")
print(f"exact classical excess (slope over rest length) at kT/D = 0.001: {100 * gaps[0]:.3f} %")
print(f"exact classical excess (slope over rest length) at kT/D = 0.002: {100 * gaps[1]:.3f} %")
print("all good")
```

Output:

```
Inputs (diamond-like carbon, rough typical values)
static volume per atom = 0.0056 nm^3
static bulk modulus = 450 GPa, pressure derivative = 4
Debye temperature at static volume = 2000 K, gamma = 1.0
largest relative gap, direct vs formula, 5 cases = 5.6e-08
--- T = 300 K, zero pressure
volume per atom = 0.005671 nm^3
cubic lattice constant (8 atoms) = 0.35666 nm
Debye temperature at this volume = 1974.9 K
C_V per atom = 0.6569 k
C_V per volume = 1.5992 MJ/(m^3 K)
B_T = 438.43 GPa; without vibrations = 427.82 GPa
alpha_V from formula = 3.6475 1e-6/K
alpha_V from minimised F = 3.6475 1e-6/K
linear expansion alpha_V/3 = 1.2158 1e-6/K
C_P/C_V - 1 = 0.109 %
spread gammas: weighted gamma = 0.8765
spread gammas: change of alpha_V = -12.38 %
Debye temperature +5 %: change of C_V = -10.28 %
one classical atom between fixed Morse bonds: C_V change = -0.30 %
electron factor exp(-gap/2kT) = 6.3e-47
--- T = 1000 K, zero pressure
volume per atom = 0.005712 nm^3
cubic lattice constant (8 atoms) = 0.35752 nm
Debye temperature at this volume = 1960.7 K
C_V per atom = 2.4941 k
C_V per volume = 6.0281 MJ/(m^3 K)
B_T = 426.80 GPa; without vibrations = 415.66 GPa
alpha_V from formula = 14.1240 1e-6/K
alpha_V from minimised F = 14.1240 1e-6/K
linear expansion alpha_V/3 = 4.7080 1e-6/K
C_P/C_V - 1 = 1.412 %
spread gammas: weighted gamma = 0.9875
spread gammas: change of alpha_V = -1.25 %
Debye temperature +5 %: change of C_V = -1.80 %
one classical atom between fixed Morse bonds: C_V change = -0.96 %
electron factor exp(-gap/2kT) = 1.4e-14
--- Rough inputs for neglected effects
Morse bond energy = 3.7 eV, band gap = 5.5 eV
spread gammas: from 0.4 to 1.2, plain mean = 1.00
--- Morse chain, rest bond length = 3 decay lengths
nearest neighbours: gamma = 4.500, spread = 3.0e-12
with second neighbours: gamma from 4.500 to 4.831
length expansion from formula = 0.2500 k/D
exact classical excess (slope over rest length) at kT/D = 0.001: 0.317 %
exact classical excess (slope over rest length) at kT/D = 0.002: 0.638 %
all good
```
